# Quarter-Wave Mirrors and Standing-Wave Gain in a Vertical-Cavity Laser

Three light-emitting wells, each 8 nm thick, lie in a cavity between two mirrors that transmit 0.2397 % and 0.0385 % of the light striking them. If each pass amplified the light by the gain of 24 nm of material, balancing the mirror losses would take a gain of 580 cm$^{-1}$. Without absorption, the structure reaches threshold at 324 cm$^{-1}$. The missing factor of 1.79 comes from where the wells sit in the standing wave, and the mirrors fix where its antinodes lie. We therefore begin with the mirrors.

## Fields in a layered medium

Light travels along $z$, normal to plane layers of refractive index $n$. The layers are at first lossless, with $n$ independent of frequency. We use atomic units with the Gaussian convention for the magnetic field, so $c=1/\alpha_{\rm fs}\approx137$, where $\alpha_{\rm fs}$ is the fine-structure constant. Fields vary as $e^{-i\omega t}$, and $k_0=\omega/c$. With $E$ the electric and $F$ the magnetic amplitude, Maxwell's equations read

$$E'=ik_0F,\qquad F'=ik_0n^2E. \tag{1}$$

A wave $Ae^{ink_0z}$ has $F=nE$, and the backward wave has $F=-nE$. The energy flux and the energy density, averaged over a cycle, are

$$S=\frac{c}{8\pi}{\rm Re}(EF^*),\qquad u=\frac{n^2|E|^2+|F|^2}{16\pi}, \tag{2}$$

so one running wave carries $P=cn|A|^2/8\pi$.

Within a layer of thickness $d$, (1) gives $E''=-n^2k_0^2E$. The solution with given values at $z=d$ is $E(z)=E(d)\cos[nk_0(z-d)]+iF(d)\sin[nk_0(z-d)]/n$. Setting $z=0$, and finding $F$ from $E'/(ik_0)$, we obtain

$$\binom{E}{F}_{0}=M\binom{E}{F}_{d},\quad M=\begin{pmatrix}\cos\delta&-\frac{i}{n}\sin\delta\\-in\sin\delta&\cos\delta\end{pmatrix},\quad \delta=nk_0d. \tag{3}$$

The determinant of $M$ is $\cos^2\delta+\sin^2\delta=1$.

## Width of the stopband

The mirror alternates indices $n_H>n_L$. Each layer is a quarter wave thick at $\omega_0=2\pi c/\lambda_0$, that is, $d=\lambda_0/4n$. Both layers then have the same phase, $\delta=\pi\omega/2\omega_0$. Multiplying the two matrices (3) gives the diagonal elements $\cos^2\delta-(n_L/n_H)\sin^2\delta$ and $\cos^2\delta-(n_H/n_L)\sin^2\delta$.

In an infinite stack of period $\Lambda$, a Bloch wave changes by $e^{iK\Lambda}$ per period. The eigenvalues of the pair matrix have product 1, so they are $e^{\pm iK\Lambda}$, and their sum is the trace:

$$\cos K\Lambda=\cos^2\delta-s\sin^2\delta,\qquad s=\frac12\left(\frac{n_H}{n_L}+\frac{n_L}{n_H}\right). \tag{4}$$

The right side equals $1-(1+s)\sin^2\delta$ and never exceeds 1. A gap, where $K$ is complex, therefore requires it to fall below $-1$. Adding 1 to (4) and replacing $\sin^2\delta$ by $1-\cos^2\delta$,

$$1+\cos K\Lambda=(1+s)\cos^2\delta-(s-1). \tag{5}$$

Since $s\pm1=(n_H\pm n_L)^2/2n_Hn_L$, this is negative when

$$|\cos\delta|<\rho,\qquad \rho=\frac{n_H-n_L}{n_H+n_L}. \tag{6}$$

Around $\delta=\pi/2$ the edges are $\delta_\pm=\pi/2\pm\arcsin\rho$. Because $\omega=2\omega_0\delta/\pi$, the fractional width is

$$w=\frac{\omega_+-\omega_-}{\omega_0}=\frac4\pi\arcsin\frac{n_H-n_L}{n_H+n_L}. \tag{7}$$

This is a width in frequency. The edge wavelengths are $\lambda_0/(1\mp w/2)$, and their difference is

$$\Delta\lambda=\lambda_0\left(\frac1{1-w/2}-\frac1{1+w/2}\right)=\frac{\lambda_0w}{1-w^2/4}. \tag{8}$$

For small contrast, $w\approx4\rho/\pi$: the gap is proportional to the index step. For $\rho\to1$, $w\to2$ and the gap takes up the whole interval from $0$ to $2\omega_0$.

The example has $\lambda_0=980$ nm, $n_H=3.5$ and $n_L=3.0$, hence layers of 70.0 and 81.7 nm. Then $\rho=0.5/6.5=0.0769$ and $w=0.0980$. Multiplied by the photon energy 1.265 eV, this gives a gap of 0.124 eV, or 96.3 nm by (8). Diagonalizing the wave equation in plane waves, without the layer matrices, also gives $w=0.0980$.

## Reflection at the centre

At $\omega_0$, $\cos\delta=0$ and $\sin\delta=1$. For a pair with the low-index layer first, the product of the matrices is diagonal:

$$M_LM_H=\begin{pmatrix}-1/q&0\\0&-q\end{pmatrix},\qquad q=\frac{n_L}{n_H}<1. \tag{9}$$

This matrix leads from the far side of a pair back to the near side. Going inward, $E$ is therefore multiplied by $-q$ and $F$ by $-1/q$. A field that decays into an infinite mirror must have $F=0$ at the surface.

In the incident medium of index $n_i$, $E=A(1+r)$ and $F=n_iA(1-r)$. With the surface admittance $Y=F/E$,

$$r=\frac{n_i-Y}{n_i+Y}. \tag{10}$$

Thus $Y=0$ gives $r=+1$: the surface is an antinode of $E$. With $N$ pairs and an exit medium $n_x$, the last fields satisfy $F=n_xE$, and (9) gives $Y=n_xq^{2N}$. Hence

$$R=\left(\frac{1-y}{1+y}\right)^2,\qquad y=\frac{n_x}{n_i}\left(\frac{n_L}{n_H}\right)^{2N}. \tag{11}$$

The laser cavity has index $n_i=n_H$. Twenty pairs towards air ($n_x=1$) give $1-R=0.2397$ %, and thirty towards a substrate of index 3.5 give 0.0385 %.

If the high-index layer comes first, the diagonal elements in (9) change places. The decaying field then has $E=0$ at the surface, $r=-1$, and the surface is a node.

## Penetration depth

A pulse is reflected with a delay. If $r=|r|e^{i\phi(\omega)}$, the reflected components $e^{-i\omega t+i\phi}$ add in phase at $t=\tau=d\phi/d\omega$. A fixed reflector at depth $L$ in the incident medium would give $\tau=2n_iL/c$. We define the penetration depth by this equivalence:

$$L=\frac{c\tau}{2n_i}. \tag{12}$$

To find $\tau$, set $\delta=\pi/2+\varepsilon$ with $\varepsilon=\pi(\omega-\omega_0)/2\omega_0$. To first order $\cos\delta=-\varepsilon$ and $\sin\delta=1$. The diagonal of $M_LM_H$ keeps its values in (9), while the other elements become

$$M_{12}=i\varepsilon\left(\frac1{n_H}+\frac1{n_L}\right),\qquad M_{21}=i\varepsilon(n_H+n_L). \tag{13}$$

Removing one pair from an infinite stack leaves the same stack, so $Y$ must reproduce itself:

$$Y=\frac{M_{21}+M_{22}Y}{M_{11}+M_{12}Y}\approx-q\left[i\varepsilon(n_H+n_L)-qY\right]. \tag{14}$$

Here $M_{12}Y$ was dropped because both factors are of order $\varepsilon$. Collecting $Y$ and using $1-q^2=(n_H-n_L)(n_H+n_L)/n_H^2$,

$$Y=-\frac{i\varepsilon q(n_H+n_L)}{1-q^2}=-i\varepsilon\frac{n_Hn_L}{n_H-n_L}. \tag{15}$$

From (10), $r\approx1-2Y/n_i$, whose phase is $\phi=2\varepsilon n_Hn_L/[n_i(n_H-n_L)]$. Since $d\varepsilon/d\omega=\pi/2\omega_0$,

$$\tau=\frac{\pi n_Hn_L}{\omega_0n_i(n_H-n_L)},\qquad L=\frac{\lambda_0n_Hn_L}{4n_i^2(n_H-n_L)}\quad\text{(low first)}. \tag{16}$$

For the high-index layer first, we use $W=E/F$, which is now the small quantity. The diagonal is $(-q,-1/q)$ and (13) is unchanged, so

$$W\approx-q\left[i\varepsilon\frac{n_H+n_L}{n_Hn_L}-qW\right]\ \Rightarrow\ W=-\frac{i\varepsilon}{n_H-n_L}. \tag{17}$$

Then $r=(n_iW-1)/(n_iW+1)\approx-(1-2n_iW)$ and $\phi=\pi+2\varepsilon n_i/(n_H-n_L)$. Equation (12) gives

$$L=\frac{\lambda_0}{4(n_H-n_L)}\quad\text{(high first)}. \tag{18}$$

For $n_i=n_H$ the two depths differ by $\lambda_0/4n_H$. This is as it should be: the first high-index layer then merely extends the incident medium by a quarter wave. In the example (16) gives 420 nm with a delay of 9.81 fs, and (18) gives 490 nm, which is 70 nm more. The linear phase holds for $|\varepsilon|\ll\rho$, well inside the gap.

The same length follows from stored energy. With low first and $r=1$, the first layer contains $E=2A\cos(n_Lk_0z)$ and $|F|=2n_L|A\sin(n_Lk_0z)|$. Hence $n_L^2|E|^2+|F|^2=4n_L^2|A|^2$ throughout. At its end $E=0$ and $|F|=2n_L|A|$; the next layer starts from these values and has the same constant energy density. Each later pair holds $q^2$ times the energy of the one before. Per unit area,

$$U=\frac{4n_L^2|A|^2}{16\pi}\frac{\Lambda}{1-q^2}=\frac{|A|^2}{16\pi}\frac{\lambda_0n_Hn_L}{n_H-n_L}, \tag{19}$$

where $\Lambda=\lambda_0(n_H+n_L)/4n_Hn_L$. Dividing by $P=cn_i|A|^2/8\pi$ reproduces $\tau$. The standing wave in front of the mirror has energy density $n_i^2|A|^2/4\pi$, so a length $L$ of it holds the energy $U$. Integrating (1) numerically through the 30-pair mirror gives 419.9 nm by this energy definition.

The decay length of the intensity is another quantity. Intensity at corresponding points falls by $q^2$ per period, so its $1/e$ length is $\Lambda/[2\ln(n_H/n_L)]$, here 492 nm. For small contrast $\Lambda\approx\lambda_0/2n$ and $\ln(n_H/n_L)\approx(n_H-n_L)/n$, and the length tends to (18).

## Gain in a standing wave

Let a layer amplify a running wave's intensity as $e^{gz}$. Intensity varies as $e^{-2k_0z\,{\rm Im}\,n}$, so $g=-2k_0\,{\rm Im}\,n$. Differentiating $S$ in (2) and inserting (1) with complex $n^2$,

$$S'=\frac{c}{8\pi}{\rm Re}\left[ik_0|F|^2-ik_0(n^2)^*|E|^2\right]=-\frac{ck_0}{8\pi}{\rm Im}(n^2)|E|^2=\frac{gcn}{8\pi}|E|^2. \tag{20}$$

The last step uses the identity ${\rm Im}(n^2)=2\,{\rm Re}\,n\,{\rm Im}\,n$; in the result, and from here on, $n$ denotes the real part of the index. The power generated follows the local $|E|^2$. This is the classical counterpart of the stimulated transition rate, which is proportional to the squared field at the emitter.

Between two good mirrors the running waves have nearly equal amplitudes. With $z$ measured from an antinode and $k=nk_0$, the field is $E=2A\cos kz$. A layer of thickness $d$ centred at $z_s$ generates

$$G=gP\int_{z_s-d/2}^{z_s+d/2}4\cos^2kz\,dz=2gP\int_{z_s-d/2}^{z_s+d/2}(1+\cos2kz)\,dz. \tag{21}$$

The cosine integrates to $[\sin(2kz_s+kd)-\sin(2kz_s-kd)]/2k=\cos(2kz_s)\sin(kd)/k$. Therefore

$$G=2gdP\,\xi,\qquad \xi=1+\cos(2kz_s)\frac{\sin x}{x},\qquad x=kd=\frac{2\pi nd}{\lambda}, \tag{22}$$

where $\lambda$ is the vacuum wavelength. Two running waves whose powers simply added would generate $2gdP$, so $\xi$ is the enhancement due to their interference. At an antinode it is $1+\sin x/x$. For a thin layer

$$\xi\approx2-\frac{x^2}{6}, \tag{23}$$

which tends to two because the peak of $4\cos^2kz$ is twice its mean. A thin layer at a node has $\xi\approx x^2/6$ and is almost uncoupled from the light. A half-wave layer ($x=\pi$) samples peak and trough equally and has $\xi=1$.

Thickening a layer at an antinode lowers the gain per unit thickness at first, but not the total. The product $d\xi=d+\sin(kd)/k$ has derivative $1+\cos kd\ge0$. At fixed $g$, added material never reduces the power generated; near $x=\pi$ it adds almost nothing.

If the backward amplitude is $bA$ with $0\le b\le1$, then $|E|^2=|A|^2(1+b^2+2b\cos2kz)$. Dividing the generated power by $gd$ times the summed running-wave powers gives

$$\xi_b=1+\frac{2b}{1+b^2}\cos(2kz_s)\frac{\sin x}{x}. \tag{24}$$

A single-pass amplifier has $b=0$ and no enhancement. For an absorbing layer, as in a detector, $g$ is negative and the same factor multiplies the absorption, provided the absorption is weak enough to leave the standing wave unchanged.

## Threshold and photon lifetime

In steady oscillation the generated power equals the power leaving through the mirrors, $P(1-R_1)+P(1-R_2)$. For $R$ near one, $1-R\approx-\ln R$, so

$$2gd\,\xi=\ln\frac1{R_1R_2}. \tag{25}$$

The example's cavity is one wavelength long, $\lambda_0/n_H=280$ nm. Both mirrors begin with the low-index layer, so there are antinodes at the two ends and in the middle. One 8 nm well has $x=0.1795$, and (23) gives $\xi=1.9946$.

Equation (25) can be tested by giving the layer a complex index and finding the $g$ at which the complete structure supports outgoing waves at a real frequency. The cavity and mirrors are held fixed, and the layer's real index equals the cavity's. Inserting that $g$ in (25) yields the last column:

| Gain layer | $\xi$ from (22) | $\xi$ from threshold |
|---|---|---|
| 8 nm, antinode | 1.9946 | 1.9946 |
| 70 nm, antinode | 1.6366 | 1.6366 |
| half wave, antinode | 1.0000 | 1.0000 |
| 8 nm, midway to node | 1.0000 | 1.0000 |
| 60 nm, node | 0.2759 | 0.2759 |

The three wells have centres 18 nm apart. For the outer two, $2kz_s=2(18/8)(0.1795)=0.808$, whose cosine is 0.691. With equal gain in each well the average is

$$\bar\xi=1+0.9946\,\frac{1+2(0.691)}3=1.790. \tag{26}$$

With $\ln(1/R_1R_2)=0.002784$ and total thickness $24\times10^{-7}$ cm, (25) gives $g=0.002784/(2\times24\times10^{-7}\times1.790)=324$ cm$^{-1}$, as does the complete structure. This accounts for the opening numbers.

The penetration depth is absent from (25), but it enters the time scale. The cavity's energy density is $n^2|A|^2/4\pi$, and by (19) each mirror adds the energy of a length $L$. Dividing the stored energy by the power lost gives the photon lifetime without gain:

$$\tau_{\rm ph}=\frac{2n(L_{\rm cav}+2L)}{c\ln(1/R_1R_2)}. \tag{27}$$

The effective length is $280+2(420)=1120$ nm, four times the cavity length, and $\tau_{\rm ph}=9.39$ ps. The complex resonance frequency of the full structure gives 9.38 ps.

## Absorption and the real device

Let all layers absorb weakly with coefficient $\alpha$. By (20) with $g=-\alpha$, a mirror absorbs $\alpha\int n|E|^2dz/(n_i|A|^2)$ of the incident power. The mean of $\cos^2$ over a quarter wave is $1/2$, so the first low-index layer contributes $n_L(4|A|^2)(1/2)(\lambda_0/4n_L)=\lambda_0|A|^2/2$ to the integral. The following high-index layer contributes $q^2$ times as much. Summing over pairs,

$$a=\frac{\alpha\lambda_0}{2n_i}\frac{1+q^2}{1-q^2}=\frac{\alpha\lambda_0}{2n_i}\frac{n_H^2+n_L^2}{n_H^2-n_L^2}. \tag{28}$$

The one-wavelength cavity, over which $\xi=1$, absorbs $2\alpha L_{\rm cav}$. The right side of (25) becomes $\ln(1/R_1R_2)+2\alpha L_{\rm cav}+2a$. For $\alpha=10$ cm$^{-1}$, $a=0.0915$ %, and the sum is $0.002784+0.00056+0.00183=0.00517$. The threshold rises to 602 cm$^{-1}$, again in agreement with the complete structure.

The parameters are rough values for a GaAs/AlAs-type vertical-cavity laser near 980 nm. The threshold was recomputed for two neglected effects, absorption and a different well index. Absorption matters more: the assumed 10 cm$^{-1}$, itself rough and dependent on doping, raises it by 86 % over the lossless value. A well index of 3.6 instead of 3.5 lowers the lossless threshold by 1.5 %, to 319 cm$^{-1}$. Index dispersion, with rough slopes of $-5.0\times10^{-4}$ and $-2.5\times10^{-4}$ nm$^{-1}$ for the high and low index, narrows the gap from 0.124 to 0.112 eV and lengthens the mirror delay from 9.8 to 10.9 fs. Both follow from layer phases that change faster with frequency when $n$ also rises. In a hard-walled aperture of radius 2500 nm, the transverse wavenumber shifts the mode by roughly 0.9 nm to the blue, estimated with the cavity index throughout; the low-index layers would make the shift somewhat larger, and dispersion would make it somewhat smaller.

Heating acts differently. For a 50 K rise and rough material slopes, the cavity mode moves about 3.5 nm to the red and the gain peak about 16 nm. The mode shift is computed without dispersion, which would reduce it somewhat. A laser aligned when cold is then detuned by about 12 nm. Equation (25) still states the gain required at the mode's wavelength; whether the wells supply it depends on their gain spectrum, which this model does not contain. The numerical output lists the remaining inputs.

## Values computed for the example and the checks

```
Centre wavelength: 980 nm
High index (rough): 3.5
Low index (rough): 3.0
High-index layer thickness: 70.00 nm
Low-index layer thickness: 81.67 nm
Centre photon energy: 1.2651 eV
Index ratio (nH-nL)/(nH+nL): 0.07692
Fractional gap width, formula: 0.09804
Fractional gap width, plane waves: 0.09804
Gap width: 0.1240 eV
Gap width in wavelength: 96.3 nm
Penetration depth, formula: 420.0 nm
Penetration depth, stored energy: 419.9 nm
1/e intensity length: 491.9 nm
Depth if high-index layer first: 490.0 nm
Mirror delay: 9.81 fs
Top mirror pairs: 20
Bottom mirror pairs: 30
Top mirror 1-R: 0.2397 %
Bottom mirror 1-R: 0.0385 %
ln(1/(R1 R2)): 0.002784
Cavity length: 280.0 nm
Effective length with both mirrors: 1120.0 nm
Photon lifetime, formula: 9.392 ps
Photon lifetime, complex resonance: 9.384 ps
x = k d for one 8 nm well: 0.1795
Enhancement, 8 nm at antinode: formula 1.9946, threshold 1.9946
Enhancement, 70 nm at antinode: formula 1.6366, threshold 1.6366
Enhancement, half wave at antinode: formula 1.0000, threshold 1.0000
Enhancement, 8 nm midway to node: formula 1.0000, threshold 1.0000
Enhancement, 60 nm at node: formula 0.2759, threshold 0.2759
Well spacing, centre to centre: 18 nm
Enhancement, three wells: 1.7898
Threshold gain, formula: 324.1 cm^-1
Threshold gain, full structure: 324.1 cm^-1
Threshold gain if enhancement were 1: 580.1 cm^-1
Absorption assumed (rough): 10 cm^-1
Absorption of one mirror: 0.0915 %
Threshold with absorption, formula: 602.4 cm^-1
Threshold with absorption, full: 602.1 cm^-1
Well index tried (rough): 3.6
Threshold with that well index: 319.3 cm^-1
Index slopes (rough), high and low: -5.0e-04, -2.5e-04 nm^-1
Gap width with dispersion: 0.1116 eV
Mirror delay with dispersion: 10.87 fs
Heating: 50 K
dn/dT (rough), high and low: 3.0e-04, 1.5e-04 K^-1
Gain-peak energy slope (rough): -0.4 meV/K
Mode shift on heating: 3.50 nm
Gain-peak shift on heating: 15.74 nm
Aperture radius: 2500 nm
Blue shift from finite aperture: 0.90 nm
```
